**Steady tunnelling release of a crack in an embedded tensile layer**

The program tests G_ss = πσ²h/(4Ē), where σ is the layer tension normal to the crack, h the full layer thickness and Ē = E/(1−ν²) the plane-strain modulus. G_ss is the energy released per unit crack area, averaged over the advancing front. A finite-element model loaded only by the layer's prestress gives 0.997 and 0.996 of the formula for Poisson ratios 0.21 and 0.40. The program also asserts the elliptical opening, the stress outside the layer, the side-tip release and the energy of a crack that enters the surroundings. For a chromium layer with rough inputs (1.5 GPa, 1000 nm, fracture energy 10 J/m²) the output gives G_ss = 6.03 J/m² and a critical thickness of about 1.66 μm for a confined crack. If the surroundings are only as tough as the layer, the critical thickness falls to about 1.60 μm. A layer 10 % softer than its surroundings, at the same stress, releases about 7 % more energy.

## Check in Python

```python
"""Steady tunnelling of a crack through a tensile layer in a matched solid.

Result under test: G_ss = pi*sigma^2*h/(4*Ebar), Ebar = E/(1-nu^2).
sigma: layer tension normal to the crack; h = 2c: layer thickness;
G_ss: energy released per crack area, averaged over the advancing front;
W: energy released per unit length of finished crack; a: crack half-width.
x is normal to the crack, y runs through the layer thickness.
The finite-element model uses units c = sigma = E = 1 and treats one
quarter of the cross-section, with the layer prestress as its only load.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def finite_elements(tip, nu, layer_stiffness=1.0):
    """Plane-strain solution for crack half-width tip; layer is y < 1."""
    inner = np.geomspace(1e-3, 1.0, 44)
    outer = np.geomspace(1e-3, 50.0, 76)
    y = tip * np.concatenate([1 - inner[::-1], [1.0], 1 + outer])
    tip_index = len(inner)
    y[np.argmin(abs(y - 1.0))] = 1.0
    x = tip * np.concatenate([[0.0], np.geomspace(1e-3, 50.0, 76)])
    nx, ny = len(x), len(y)
    i, j = np.meshgrid(np.arange(nx - 1), np.arange(ny - 1), indexing="ij")
    i, j = i.ravel(), j.ravel()
    dx, dy = np.diff(x)[i], np.diff(y)[j]
    in_layer = (y[j] + y[j + 1]) / 2 < 1.0
    scale = np.where(in_layer, layer_stiffness, 1.0)
    nodes = np.stack([i * ny + j, (i + 1) * ny + j,
                      (i + 1) * ny + j + 1, i * ny + j + 1], axis=1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
    stiffness = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                          [0, 0, (1 - 2 * nu) / 2]])
    stiffness /= (1 + nu) * (1 - 2 * nu)
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    ke = np.zeros((len(i), 8, 8))
    fe = np.zeros((len(i), 8))
    gauss = 1 / np.sqrt(3)
    for xi in (-gauss, gauss):
        for eta in (-gauss, gauss):
            gx = sx * (1 + sy * eta) / 2 / dx[:, None]
            gy = sy * (1 + sx * xi) / 2 / dy[:, None]
            b = np.zeros((len(i), 3, 8))
            b[:, 0, 0::2] = gx
            b[:, 1, 1::2] = gy
            b[:, 2, 0::2] = gy
            b[:, 2, 1::2] = gx
            area = dx * dy / 4
            db = np.matmul(stiffness, b)
            ke += np.matmul(b.transpose(0, 2, 1), db) \
                * (area * scale)[:, None, None]
            fe += b[:, 0, :] * (area * in_layer)[:, None]
    size = 2 * nx * ny
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    k = coo_matrix((ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    f = np.bincount(dofs.ravel(), weights=fe.ravel(), minlength=size)
    fixed = np.zeros(size, dtype=bool)
    fixed[2 * np.arange(tip_index, ny)] = True          # uncracked plane
    fixed[2 * ((nx - 1) * ny + np.arange(ny))] = True   # remote clamp
    fixed[2 * np.arange(nx) * ny + 1] = True            # mid-plane symmetry
    free = np.where(~fixed)[0]
    u = np.zeros(size)
    u[free] = spsolve(k[free][:, free].tocsc(), -f[free])
    energy_change = 0.5 * u @ (k @ u) + f @ u           # uncracked: u = 0
    return {"W": -4 * energy_change, "x": x, "y": y, "tip": tip_index,
            "ux": u[0::2].reshape(nx, ny), "uy": u[1::2].reshape(nx, ny),
            "D": stiffness}


# Energy and opening from elasticity, for two Poisson ratios
nu = 0.21
fem = finite_elements(1.0, nu)
energy_ratios = []
for poisson, sol in ((nu, fem), (0.40, finite_elements(1.0, 0.40))):
    ebar = 1 / (1 - poisson**2)
    g_front = sol["W"] / 2.0
    energy_ratios.append(g_front / (np.pi * 2.0 / (4 * ebar)))
    assert abs(energy_ratios[-1] - 1) < 0.015   # mesh error
    yc = sol["y"][:sol["tip"] + 1]
    opening = 2 * sol["ux"][0, :sol["tip"] + 1]
    ellipse = 4 / ebar * np.sqrt(1 - yc**2)
    profile_error = np.max(abs(opening - ellipse)) / ellipse[0]
    assert profile_error < 0.015
    half_work = np.trapezoid(opening, yc) if hasattr(np, "trapezoid") \
        else np.trapz(opening, yc)              # half of full-width integral
    assert abs(half_work / sol["W"] - 1) < 0.005

# Stress on the crack plane outside the layer
j = np.argmin(abs((fem["y"][1:] + fem["y"][:-1]) / 2 - 1.6))
ym = (fem["y"][j] + fem["y"][j + 1]) / 2
exx = np.mean(fem["ux"][1, j:j + 2] - fem["ux"][0, j:j + 2]) / fem["x"][1]
eyy = np.mean(fem["uy"][:2, j + 1] - fem["uy"][:2, j]) \
    / (fem["y"][j + 1] - fem["y"][j])
stress_fem = fem["D"][0, 0] * exx + fem["D"][0, 1] * eyy
stress_formula = ym / np.sqrt(ym**2 - 1) - 1
assert abs(stress_fem / stress_formula - 1) < 0.05  # local element stress

# Side tips: energy difference between two crack widths
narrow = finite_elements(0.9, nu)
side_to_front = (fem["W"] - narrow["W"]) / 0.2 / (fem["W"] / 2)
assert abs(side_to_front / (2 * 0.95) - 1) < 0.02


def side_release(a):
    """Side-tip release, units sigma^2 c/Ebar; a in units of c."""
    return np.pi * a if a <= 1 else 4 * a / np.pi * np.arcsin(1 / a)**2


def wake_energy(a):
    """W in units sigma^2 c^2/Ebar, by widening both tips from zero."""
    w = quad(lambda s: 2 * side_release(s), 0, min(a, 1.0))[0]
    return w + (quad(lambda s: 2 * side_release(s), 1, a)[0] if a > 1 else 0)


# Crack that may enter surroundings as tough as the layer
best = minimize_scalar(lambda a: -wake_energy(a) / (2 * a),
                       bounds=(1.0, 2.0), method="bounded",
                       options={"xatol": 1e-8})
a_best = best.x
gain = -best.fun / (np.pi / 2)
assert abs(side_release(a_best) / -best.fun - 1) < 1e-4
wide = finite_elements(a_best, nu)
wide_fem = wide["W"] / fem["W"]
wide_formula = wake_energy(a_best) / np.pi
assert abs(wide_fem / wide_formula - 1) < 0.008     # mesh error
assert gain > 1

# Layer 10 percent softer than surroundings, same layer stress
soft_ratio = finite_elements(1.0, nu, 0.9)["W"] / fem["W"]
assert 1 < soft_ratio < 1 / 0.9

# Worked example: rough typical values for sputtered chromium
E, sigma, h, gamma = 280e9, 1.5e9, 1000e-9, 10.0
flow_stress, depth = 5e9, 10e-6
c = h / 2
Ebar = E / (1 - nu**2)
misfit = sigma * (1 - nu) / E
delta_max = 2 * sigma * h / Ebar


def front_release(thickness):
    """Half the work of the layer stress on the opening, per crack area."""
    half = thickness / 2
    mean = quad(lambda t: np.sqrt(1 - t * t), -1, 1)[0] / 2
    return 0.5 * sigma * 4 * sigma * half / Ebar * mean


G = np.pi * sigma**2 * h / (4 * Ebar)
assert abs(front_release(h) / G - 1) < 1e-7
h_c = 4 * Ebar * gamma / (np.pi * sigma**2)
h_root = brentq(lambda t: front_release(t) - gamma, 1e-9, 1e-4, xtol=1e-15)
assert abs(h_root / h_c - 1) < 1e-6
sigma_c = np.sqrt(4 * Ebar * gamma / (np.pi * h))
K_side = sigma * np.sqrt(np.pi * c)
G_side = K_side**2 / Ebar
assert abs(G_side / (2 * G) - 1) < 1e-10

# An already finished crack in equally tough surroundings
unit = sigma**2 * c / Ebar
assert G_side > gamma
a_rest = brentq(lambda a: side_release(a) * unit - gamma, 1.0, 5.0)

# Distance past the interface where the elastic normal stress on the crack
# plane equals the flow stress: a rough length, not a yield criterion
r = 1 + flow_stress / sigma
yield_reach = c * (1 / np.sqrt(1 - 1 / r**2) - 1)
surface_traction = depth / np.sqrt(depth**2 - c**2) - 1

# Directional Young modulus of a cubic crystal, rough constants of chromium
c11, c12, c44 = 350e9, 68e9, 100e9
cubic = np.diag([c11 - c12] * 3 + [c44] * 3)
cubic[:3, :3] += c12
compliance = np.linalg.inv(cubic)
E100 = 1 / compliance[0, 0]
pull111 = np.ones(6) / 3
E111 = 1 / (pull111 @ compliance @ pull111)

ev_nm2 = 1e-18 / constants.e
print("CHECKS (finite elements / formula)")
print(f"front release, nu=0.21: {energy_ratios[0]:.4f}")
print(f"front release, nu=0.40: {energy_ratios[1]:.4f}")
print(f"largest opening error, nu=0.40: {100*profile_error:.2f} % of max")
print(f"stress ahead at y/c={ym:.3f}: {stress_fem:.4f} sigma (elements)")
print(f"stress ahead, formula: {stress_formula:.4f} sigma")
print(f"side release at a=0.95c over G_ss: {side_to_front:.4f}")
print(f"W(a_best)/W(c), elements: {wide_fem:.4f}")
print(f"W(a_best)/W(c), formula: {wide_formula:.4f}")
print("EXAMPLE INPUTS (rough, sputtered chromium)")
print(f"Young modulus E: {E/1e9:.0f} GPa")
print(f"Poisson ratio: {nu:.2f}")
print(f"layer stress sigma: {sigma/1e9:.2f} GPa")
print(f"layer thickness h: {h*1e9:.0f} nm")
print(f"fracture energy Gamma: {gamma:.1f} J/m2")
print("EXAMPLE RESULTS")
print(f"plane-strain modulus Ebar: {Ebar/1e9:.1f} GPa")
print(f"equi-biaxial misfit strain: {100*misfit:.3f} %")
print(f"maximum opening: {delta_max*1e9:.2f} nm")
print(f"mean opening: {np.pi/4*delta_max*1e9:.2f} nm")
print(f"maximum opening / h: {delta_max/h:.4f}")
print(f"wake energy W: {G*h*1e6:.3f} uJ/m")
print(f"steady release G_ss: {G:.3f} J/m2 = {G*ev_nm2:.2f} eV/nm2")
print(f"side-tip release: {G_side:.3f} J/m2")
print(f"side-tip K: {K_side/1e6:.3f} MPa m^0.5")
print(f"critical thickness, confined: {h_c*1e9:.0f} nm")
print(f"critical stress at this h: {sigma_c/1e9:.3f} GPa")
print("NEGLECTED EFFECTS")
print(f"equal toughness: best half-width a/c: {a_best:.4f}")
print(f"equal toughness: penetration per side: {(a_best-1)/2:.4f} h")
print(f"equal toughness: driving release / G_ss: {gain:.4f}")
print(f"equal toughness: critical thickness: {h_c/gain*1e9:.0f} nm")
print(f"finished crack at this h rests at a/c: {a_rest:.4f}")
print(f"its penetration per side: {(a_rest-1)*c*1e9:.1f} nm")
print(f"layer 10 % softer: release changes by {100*(soft_ratio-1):.2f} %")
print(f"rough cubic C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"crystal Young modulus along 100: {E100/1e9:.0f} GPa")
print(f"crystal Young modulus along 111: {E111/1e9:.0f} GPa")
print(f"rough flow stress: {flow_stress/1e9:.1f} GPa")
print(f"normal stress ahead exceeds it within: {yield_reach*1e9:.1f} nm")
print(f"free surface distance from mid-layer: {depth*1e6:.0f} um")
print(f"crack stress there / sigma: {100*surface_traction:.3f} %")
print("tests ok")
```

Output:

```
CHECKS (finite elements / formula)
front release, nu=0.21: 0.9968
front release, nu=0.40: 0.9960
largest opening error, nu=0.40: 0.46 % of max
stress ahead at y/c=1.615: 0.2731 sigma (elements)
stress ahead, formula: 0.2733 sigma
side release at a=0.95c over G_ss: 1.9000
W(a_best)/W(c), elements: 1.1933
W(a_best)/W(c), formula: 1.1932
EXAMPLE INPUTS (rough, sputtered chromium)
Young modulus E: 280 GPa
Poisson ratio: 0.21
layer stress sigma: 1.50 GPa
layer thickness h: 1000 nm
fracture energy Gamma: 10.0 J/m2
EXAMPLE RESULTS
plane-strain modulus Ebar: 292.9 GPa
equi-biaxial misfit strain: 0.423 %
maximum opening: 10.24 nm
mean opening: 8.04 nm
maximum opening / h: 0.0102
wake energy W: 6.033 uJ/m
steady release G_ss: 6.033 J/m2 = 37.65 eV/nm2
side-tip release: 12.066 J/m2
side-tip K: 1.880 MPa m^0.5
critical thickness, confined: 1658 nm
critical stress at this h: 1.931 GPa
NEGLECTED EFFECTS
equal toughness: best half-width a/c: 1.1488
equal toughness: penetration per side: 0.0744 h
equal toughness: driving release / G_ss: 1.0386
equal toughness: critical thickness: 1596 nm
finished crack at this h rests at a/c: 1.0112
its penetration per side: 5.6 nm
layer 10 % softer: release changes by 7.41 %
rough cubic C11, C12, C44: 350, 68, 100 GPa
crystal Young modulus along 100: 328 GPa
crystal Young modulus along 111: 249 GPa
rough flow stress: 5.0 GPa
normal stress ahead exceeds it within: 13.9 nm
free surface distance from mid-layer: 10 um
crack stress there / sigma: 0.125 %
tests ok
```
